# Fluorine's Electron Affinity from the Ion-Pair Threshold of HF

## Problem

Hydrogen fluoride can form in etching plasmas that contain both hydrogen and fluorine. A sufficiently energetic photon can split it into two ions,

$$\mathrm{HF}+h\nu\;\rightarrow\;\mathrm{H^+}+\mathrm{F^-}.$$

The threshold for this process is given as $E_{\rm thr}=16.06$ eV, which corresponds to a wavelength of 77.2 nm. It refers to a molecule in its lowest vibrational and rotational level and to ions that end at rest, infinitely far apart, with no external field. Photon recoil is neglected.

The electron affinity of fluorine, $EA$, is the energy released when a free electron at rest attaches to a fluorine atom. It is positive if $\mathrm{F^-}$ is stable against losing the electron. All energies below are per particle.

The following data for HF and F come from an electronic-structure calculation described in the solution:

- depth of the HF potential well, measured from its bottom to separated H and F: $D_e=6.164$ eV;
- zero-point vibrational energy of HF: $E_{\rm zp}=0.2532$ eV;
- spin-orbit constant of the fluorine 2p shell: $\zeta=0.0314$ eV.

The value of $D_e$ ignores spin-orbit coupling, so its fluorine energy is the average over all six states of the ground configuration's $^2P$ term.

**(a)** Derive a relation between $E_{\rm thr}$, $EA$, the HF bond energy $D_0$ and the hydrogen ionization energy $IE$.

**(b)** Find $IE$ from the Rydberg energy, $hcR_\infty=13.6057$ eV, and the mass ratio $m_p/m_e=1836.15$.

**(c)** Find $D_0$, the energy needed to take HF from its lowest level to H and F atoms in their lowest levels.

**(d)** Find $EA$ and decide how many digits deserve trust.

**(e)** Suppose that the ions still carry kinetic energy at the lowest photon energy where they are detected. Does the relation then give too large or too small an electron affinity?

## Hints

**Hint for (a).** Energy differences do not depend on the route. Reach $\mathrm{H^++F^-}$ by first making neutral atoms, then moving an electron from H to F. Write each step as final energy minus initial energy, and check that the free electron cancels.

**Hint for (b).** The Rydberg energy belongs to an infinitely heavy nucleus. In a real atom the electron mass is replaced by the reduced mass.

**Hint for (c).** The molecule does not start at the bottom of its well, and the fluorine atom does not end at the average energy of its fine-structure states. Both facts make $D_0$ smaller than $D_e$. For a shell with one missing electron, the spin-orbit energy is $-\zeta\,\mathbf L\cdot\mathbf S$, with the angular momenta in units of $\hbar$.

**Hint for (d).** Compare the ion-pair threshold with the cost of making $\mathrm{H^+}$, F and a free electron. This fixes the sign of $EA$ without any memorized rule.

**Hint for (e).** Put the kinetic energy into the energy balance as a separate term.

## Full solution

### (a) The closed cycle

Let $E(X)$ be the energy of species $X$ at rest in its lowest level, and let $E(e)$ be the energy of a free electron at rest. The definitions are

$$D_0=E(\mathrm H)+E(\mathrm F)-E(\mathrm{HF}),$$

$$IE=E(\mathrm{H^+})+E(e)-E(\mathrm H),$$

$$EA=E(\mathrm F)+E(e)-E(\mathrm{F^-}).$$

The first two are energies supplied. The third is energy released, so its initial state comes first. The neutral route therefore costs $D_0+IE-EA$. Inserting the definitions gives

$$\begin{aligned}
D_0+IE-EA={}&E(\mathrm H)+E(\mathrm F)-E(\mathrm{HF})\\
&+E(\mathrm{H^+})+E(e)-E(\mathrm H)\\
&-E(\mathrm F)-E(e)+E(\mathrm{F^-}).
\end{aligned}$$

The energies of H, F and the electron each appear once with a plus sign and once with a minus sign. What remains is

$$D_0+IE-EA=E(\mathrm{H^+})+E(\mathrm{F^-})-E(\mathrm{HF})=E_{\rm thr}.$$

Solving for the electron affinity,

$$\boxed{EA=D_0+IE-E_{\rm thr}.}$$

No model of the bond or of the ions has entered. The relation requires only that each symbol refer to the same initial and final levels throughout. The molecule need not pass through neutral atoms when it absorbs the photon; the neutral route is a way of counting energy.

A limiting case checks the signs. If fluorine could not bind an electron at all, so that $EA\to0$, the threshold would rise to $D_0+IE$, the cost of making $\mathrm{H^+}$, F and a free electron. A bound $\mathrm{F^-}$ lowers the threshold from that value by $EA$.

### (b) Ionization energy of hydrogen

After the motion of the centre of mass is separated, the electron and proton move relative to each other with reduced mass

$$\mu=\frac{m_em_p}{m_e+m_p}=\frac{m_e}{1+m_e/m_p}.$$

The Coulomb energy levels are proportional to this mass. Replacing $m_e$ by $\mu$ in the Rydberg energy gives

$$IE=\frac{hcR_\infty}{1+m_e/m_p}
=\frac{13.6057\ \text{eV}}{1+1/1836.15}=13.5983\ \text{eV}.$$

As a test, the radial Schrödinger equation with this reduced mass was solved on a grid with a spacing of 0.01 Bohr radius. It gave 13.5979 eV, which agrees within the 0.001 eV allowed for the grid error. Relativistic corrections are smaller than $IE$ by a factor of order $\alpha^2$, where $\alpha\approx1/137$. They lie below 0.001 eV and are left out.

### (c) From the well depth to the bond energy

**Vibration.** The lowest molecular level lies $E_{\rm zp}$ above the bottom of the well. That part of the climb is already done before the photon arrives, so it must be subtracted from $D_e$.

The size of $E_{\rm zp}$ can be understood from a harmonic oscillator. Near the minimum, $V\approx\tfrac12kx^2$, and the lowest level lies at $\tfrac12\hbar\sqrt{k/\mu_{\rm HF}}$, where $\mu_{\rm HF}$ is the reduced mass of the two atoms. The curvature of the computed curve gives 0.2537 eV for this half quantum. Solving the vibrational equation on the full curve gives the stated 0.2532 eV.

The full solution has a limitation of its own. The curve was computed between 0.72 and 1.20 Å, and the wave function was forced to vanish at both ends. Such confinement can only raise the levels. A Morse curve shows by how much. Its levels are

$$E_v=\hbar\omega\left(v+\tfrac12\right)-\frac{(\hbar\omega)^2}{4D_e}\left(v+\tfrac12\right)^2 .$$

With $\hbar\omega=2\times0.2537=0.5074$ eV and $D_e=6.164$ eV, the coefficient of the second term is 0.0104 eV. The zero-point energy is then $0.2537-0.0104/4=0.2511$ eV, about 0.002 eV below the value used. The first vibrational quantum is $0.5074-2(0.0104)=0.487$ eV, whereas the confined solution gave 0.5051 eV. Confinement accounts for most of both differences. With the curve extended to a wider range of distances, the vibrational equation gives a zero-point energy of about 0.251 eV and a first quantum of about 0.485 eV. The excited level shifts more because it reaches further toward the ends. The basis set matters by a similar amount: a curve computed with triple-zeta instead of double-zeta sets raises the zero-point energy by about 0.002 eV, to 0.254 eV. The two errors nearly cancel in the stated 0.2532 eV, and neither would change the electron affinity at the precision quoted below.

**Fine structure.** A filled p shell has no net spin-orbit energy. Removing one electron removes its contribution $\zeta\,\mathbf l\cdot\mathbf s$. The orbital and spin angular momenta of the remaining shell are both opposite to those of the missing electron. Their product is therefore unchanged, and the energy left behind is $-\zeta\,\mathbf L\cdot\mathbf S$.

From $\mathbf J=\mathbf L+\mathbf S$,

$$\mathbf L\cdot\mathbf S=\tfrac12\left[J(J+1)-L(L+1)-S(S+1)\right].$$

With $L=1$ and $S=\tfrac12$, the two possible levels are

$$J=\tfrac32:\quad \mathbf L\cdot\mathbf S=\tfrac12\left(\tfrac{15}{4}-2-\tfrac34\right)=\tfrac12,
\qquad E=-\tfrac12\zeta,$$

$$J=\tfrac12:\quad \mathbf L\cdot\mathbf S=\tfrac12\left(\tfrac34-2-\tfrac34\right)=-1,
\qquad E=+\zeta.$$

The splitting is $\Delta=\tfrac32\zeta=0.0471$ eV, and $J=\tfrac32$ is the lower level. It has $2J+1=4$ states, while the upper level has 2. Their average energy is

$$\frac{4(-\zeta/2)+2\zeta}{6}=0.$$

The lower level thus lies $\zeta/2=\Delta/3=0.0157$ eV below the average. Dissociation to this level costs less by that amount. The closed-shell molecule has no corresponding shift at first order in the spin-orbit coupling.

Combining the two corrections,

$$\begin{aligned}
D_0&=D_e-E_{\rm zp}-\frac{\Delta}{3}\\
&=6.164-0.2532-0.0157\ \text{eV}\\
&=5.895\ \text{eV}.
\end{aligned}$$

**Origin of the well depth.** The electronic energies of HF and F were computed with the coupled-cluster method CCSD(T), leaving the fluorine 1s electrons uncorrelated. The basis sets were aug-cc-pVTZ on fluorine and cc-pVTZ on hydrogen, and the bond length was 0.9233 Å. This gave 6.020 eV. The remaining basis error was estimated from Hartree–Fock and second-order perturbation (MP2) energies in the corresponding quadruple-zeta sets, with the MP2 correlation energy extrapolated to the basis limit. The estimate added 0.144 eV. The separated hydrogen atom was given its exact nonrelativistic energy for a fixed nucleus.

The result omits correlation of the 1s electrons, scalar relativistic effects and electron correlation beyond CCSD(T). It also treats the nuclei as infinitely heavy when the electronic energies are found. For the hydrogen atom alone, the last approximation amounts to $hcR_\infty-IE=0.0074$ eV; the partly compensating shift in HF was not computed.

**Origin of the other data.** The potential curve that gave $E_{\rm zp}$ and the bond length was computed with CCSD(T) in smaller basis sets, aug-cc-pVDZ on fluorine and cc-pVDZ on hydrogen. The constant $\zeta$ was found from the Breit–Pauli spin-orbit operator, with its two-electron part averaged over the electron distribution of the atom. The orbitals were Hartree–Fock orbitals of neutral fluorine with the five 2p electrons spread evenly over the three 2p orbitals. It was computed in a single basis set, the uncontracted s and p functions of aug-cc-pVTZ, so the convergence of its last digits is not established. If $\zeta$ were larger by 0.001 eV, for example, $D_0$ and $EA$ would be lower by 0.0005 eV, which would not matter here.

### (d) The electron affinity

The cost of making a proton, a fluorine atom and a free electron is

$$D_0+IE=5.895+13.598\ \text{eV}\approx19.49\ \text{eV}.$$

The given threshold lies below this, so $\mathrm{F^-}$ is bound. Keeping the unrounded sum, 19.494 eV,

$$EA=19.494-16.06\ \text{eV}=3.434\ \text{eV}.$$

The answer to quote is

$$\boxed{EA(\mathrm F)\approx3.4\ \text{eV}\approx330\ \text{kJ/mol}.}$$

The extra digits of 3.434 eV help in following the arithmetic, but they are not all significant. Small changes in the inputs produce

$$dEA=dD_0+dIE-dE_{\rm thr}.$$

An error in any input therefore passes to $EA$ at full size. This matters because the result is a small difference between two large energies: an error of 1% in the threshold would be 0.16 eV, or about 5% of $EA$. Rounding the threshold to two decimals contributes up to 0.005 eV. The bond energy is less certain. If the 0.144 eV basis correction were wrong by one fifth, $EA$ would move by 0.03 eV. That is an illustration of sensitivity, not an established error.

Using $D_e$ in place of $D_0$ would give 3.703 eV. The excess of 0.269 eV is the sum of the zero-point energy and the fine-structure shift. The cycle would then start from a molecular state that does not exist, one at rest at the bottom of the well, and would count the fluorine atom at its average energy instead of its lowest level.

**Comparison with a direct calculation.** The electron affinity can also be found without the measured threshold, by subtracting the computed energy of $\mathrm{F^-}$ from that of F. With the same methods and the same fine-structure shift, this gives 3.432 eV. The cycle and direct values agree to about 0.001 eV, well inside the 0.06 eV allowed in the test.

This agreement must be read with care. Both values contain the same computed energy of neutral fluorine, so any error in it cancels from their difference. To see what is being compared, let $\mathcal E$ denote a computed electronic energy and write

$$EA_{\rm cycle}=\mathcal E(\mathrm F)-hcR_\infty-\mathcal E(\mathrm{HF})-E_{\rm zp}-\frac{\Delta}{3}+IE-E_{\rm thr},$$

$$EA_{\rm direct}=\mathcal E(\mathrm F)-\mathcal E(\mathrm{F^-})-\frac{\Delta}{3}.$$

Here $-hcR_\infty$ is the energy of the hydrogen atom with a fixed nucleus. Subtracting the second line from the first,

$$EA_{\rm cycle}-EA_{\rm direct}
=E_{\rm pair}-E_{\rm thr}-(hcR_\infty-IE),$$

$$E_{\rm pair}=\mathcal E(\mathrm{F^-})-\mathcal E(\mathrm{HF})-E_{\rm zp}.$$

The bare proton has no electronic energy, so $E_{\rm pair}$ is the computed ion-pair energy. Its value is 16.069 eV. The difference is therefore

$$16.069-16.06-0.0074\ \text{eV}\approx0.002\ \text{eV},$$

which matches the 0.001 eV found from unrounded values. The comparison tests the ion-pair energy against the given threshold. It does not establish the bond energy to 0.001 eV. Because the threshold itself is rounded to 0.01 eV, agreement closer than 0.005 eV has no significance.

### (e) Ions that are not at rest

Let $K\ge0$ be the total kinetic energy of the ions at the observed onset. For a molecule in its lowest level and without a field, the onset is

$$h\nu_{\rm on}=E_{\rm thr}+K.$$

Using the onset as if it were the threshold gives an apparent affinity

$$EA_{\rm app}=D_0+IE-h\nu_{\rm on}=EA-K.$$

The result is too small unless $K=0$. An onset measured under these conditions gives a lower bound on $EA$, provided that $D_0$ and $IE$ are correct.

### The real case

The measured electron affinity of fluorine is roughly 3.4 eV, and the HF bond energy is roughly 5.9 eV. The values found here are consistent with both at that precision. The affinity belongs to an isolated atom at zero temperature, so it does not depend on reactor pressure or power. The observed onset can depend on the conditions of measurement. A real gas sample contains rotating molecules, and an instrument may apply a field to collect the ions. For a room-temperature gas and a field of 10 V/cm, the variations below give energy scales of 0.025 eV and 0.002 eV. Both effects can lower the onset and make the apparent affinity too large, opposite to the effect of kinetic energy. Both scales are smaller than 0.1 eV, one unit in the last digit of the quoted 3.4 eV. The rotational scale is only a mean, however: about 3% of HF molecules at room temperature have more than 0.1 eV of rotational energy, so a very sensitive onset measurement could be shifted by more.

## Variation 1: a bond enthalpy at room temperature

**Question.** A table lists the HF bond enthalpy at 298.15 K. What happens if it is used as $D_0$ in the cycle, with the threshold unchanged?

**Solution.** Treat the gases as ideal. At this temperature $k_BT=0.0257$ eV. Each species has translational energy $\tfrac32k_BT$, and the pressure–volume term adds $k_BT$. Two atoms replace one molecule, so these terms increase the enthalpy change by a net $\tfrac52k_BT=0.0642$ eV.

The molecule also loses its rotational energy. With levels $BJ(J+1)$ and degeneracy $2J+1$, the partition function for $B\ll k_BT$ is

$$Z\approx\frac{k_BT}{B}\left(1+\frac{B}{3k_BT}\right).$$

Writing $\beta=1/k_BT$, this gives $\ln Z\approx-\ln(\beta B)+\beta B/3$, and hence

$$\langle E_{\rm rot}\rangle=-\frac{\partial\ln Z}{\partial\beta}\approx k_BT-\frac B3.$$

An explicit sum over levels gives 0.0248 eV and agrees with this formula within the tested 0.0002 eV. Vibrational excitation is negligible: the ratio of populations in the first two levels is below $10^{-8}$ with any of the vibrational quanta from part (c).

Finally, some fluorine atoms occupy the upper fine-structure level. Its thermal energy is

$$\Delta\,\frac{2e^{-\Delta/k_BT}}{4+2e^{-\Delta/k_BT}}=0.0035\ \text{eV}.$$

The bond enthalpy therefore exceeds $D_0$ by

$$0.0642-0.0248+0.0035\ \text{eV}=0.0429\ \text{eV}.$$

The cycle would give 3.477 eV instead of 3.434 eV. The error comes from combining a thermal average with a threshold for one specified molecular level.

Rotation can affect the threshold measurement as well. If a rotating molecule uses energy $E_{\rm rot}$ for dissociation, it needs that much less from the photon. The mean of 0.0248 eV sets the scale, but it is not a bound, because some molecules have more rotational energy than the mean.

## Variation 2: an ion-extraction field

**Question.** A uniform field $F=10$ V/cm pulls the ions apart. By how much can it lower the threshold, and at what field would the shift equal 0.005 eV?

**Solution.** Treat the separated ions as point charges and place them along the direction in which the field separates them. At distance $r$, their potential energy relative to field-free ions at infinity is

$$V(r)=-\frac{e^2}{4\pi\varepsilon_0r}-eFr.$$

The first term is their attraction. The second is the work done by the field on the two opposite charges. The top of the barrier follows from

$$\frac{dV}{dr}=\frac{e^2}{4\pi\varepsilon_0r^2}-eF=0,
\qquad r_*=\sqrt{\frac{e}{4\pi\varepsilon_0F}}.$$

At this distance the two terms are equal, each being $-eFr_*$. Thus

$$V(r_*)=-2eFr_*=-2\sqrt{\frac{e^3F}{4\pi\varepsilon_0}}.$$

For 10 V/cm, the barrier lies 2.40 meV below the field-free limit. A numerical search for the maximum confirms the formula. The distance $r_*$ is about 1.2 µm, far larger than the ions, which justifies the point-charge description.

An uncorrected onset would make the apparent electron affinity too large by up to 0.0024 eV in this classical model. Since the lowering grows as $\sqrt F$, a shift of 5 meV requires

$$F=10\ \text{V/cm}\times\left(\frac{5}{2.40}\right)^2\approx43\ \text{V/cm}.$$

At that field, the shift equals the largest error from rounding the threshold to 0.01 eV. The main computed values are collected in the numerical output.

## Table of computed values

```
CYCLE
given ion-pair threshold E_thr        16.06 eV
photon wavelength at threshold        77.20 nm
H ionization energy, formula          13.5983 eV
H ionization energy, radial solution  13.5979 eV
HF well depth De, computed            6.164 eV
HF zero-point energy                  0.2532 eV
half a harmonic quantum               0.2537 eV
F 2p spin-orbit constant              0.0314 eV
F fine-structure splitting            0.0471 eV
one third of the splitting            0.0157 eV
HF bond energy D0                     5.895 eV
D0 + IE, cost of H+ + F + e-          19.494 eV
electron affinity from cycle          3.434 eV
electron affinity from cycle          331.3 kJ/mol
CHECKS
electron affinity, direct F minus F-  3.432 eV
cycle minus direct                    +0.001 eV
computed ion-pair energy              16.069 eV
De before basis correction            6.020 eV
basis correction to De                +0.144 eV
bond length used                      0.9233 angstrom
NEGLECTED EFFECTS AND COMMON MISTAKES
threshold rounding, half last digit   0.005 eV
EA if De replaces D0                  3.703 eV
temperature                           298.15 K
bond enthalpy minus D0                0.0429 eV
EA if bond enthalpy replaces D0       3.477 eV
mean rotational energy of HF          0.0248 eV
first vibrational quantum             0.5051 eV
population ratio v=1 to v=0           2.9e-09
extraction field                      10.0 V/cm
threshold lowering by field           2.40 meV
```
